\section{Gain of a triangular SiGe base at 77 K}

\subsection{Problem}

Two npn bipolar transistors differ in the base. One has a silicon base. In the other the base is SiGe, and its band gap narrows linearly from the emitter edge to the collector edge. Both have the same neutral base width $W$, the same uniform acceptor doping and, at equal base--emitter voltage $V_{BE}$, the same base current density $J_B$. The profile is triangular: the gap reduction is zero at the emitter edge and reaches $\Delta_W$ at the collector edge.

The data describe a model transistor. Entries marked ``assumed'' are parameters of the model.

\begin{tabular}{lll}
Quantity & Symbol & Value \\
\hline
Temperature & $T$ & 77 K \\
Neutral base width & $W$ & 50 nm \\
Gap reduction at collector edge (assumed) & $\Delta_W$ & 100 meV \\
$N_cN_v$ ratio, SiGe to Si, at collector edge (assumed) & $g_W$ & 0.5 \\
Electron diffusivity ratio at collector edge (assumed) & $h_W$ & 1.2 \\
Current gain of the silicon transistor at $T$ (assumed) & $\beta_{\mathrm{Si}}$ & 20 \\
\end{tabular}

\begin{enumerate}
\item Derive the gain ratio $\beta_{\mathrm{SiGe}}/\beta_{\mathrm{Si}}$ for a linearly graded base, first with a gap reduction $\Delta_0$ at the emitter edge and then for the triangular profile.
\item Evaluate the ratio and the gain $\beta_{\mathrm{SiGe}}$ at 77 K.
\item Evaluate the ratio at 300 K with the same $\Delta_W$, $g_W$ and $h_W$.
\item The profile is misplaced, so that the gap reduction at the emitter edge is 5 meV while $\Delta_W$ keeps its value. Find the ratio at 77 K.
\end{enumerate}

\subsection{Conventions and premises}

The coordinate $x$ runs from the emitter edge of the neutral base, $x=0$, to the collector edge, $x=W$. The elementary charge is $q>0$, and $k$ is the Boltzmann constant. The gain is $\beta=J_C/J_B$, with both current densities counted as positive. The derivation uses these premises:

\begin{itemize}
\item Both carriers obey Boltzmann statistics and the Einstein relation.
\item All acceptors are ionised and injection is low, so the hole density $p$ is uniform and equal in the two bases.
\item Electrons do not recombine in the neutral base.
\item The hole quasi-Fermi level $E_{Fp}$ is flat in the base, and the electron quasi-Fermi level $E_{Fn}$ is flat across both junction depletion regions.
\item The base--collector voltage is zero.
\end{itemize}

The local ratios $g(x)$ and $h(x)$ compare $N_cN_v$ and the electron diffusivity $D$ with their values in the silicon base. Both equal 1 where the gap reduction $\Delta(x)$ is zero. Between the edges the model assumes the interpolation
\begin{equation}
\frac{1}{g(x)h(x)}=1+r\,\frac{\Delta(x)}{\Delta_W},
\qquad r=\frac{1}{g_Wh_W}-1 .
\label{eq:interp}
\end{equation}

\subsection{Step 1: collector current}

The electron flux towards the collector is driven by the gradient of the quasi-Fermi level:
\begin{equation}
\Phi=-\frac{D\,n}{kT}\,\frac{dE_{Fn}}{dx}.
\label{eq:flux}
\end{equation}
Boltzmann statistics give
\begin{equation}
\frac{pn}{n_i^2}=\exp\!\left(\frac{E_{Fn}-E_{Fp}}{kT}\right).
\label{eq:pn}
\end{equation}
Since $E_{Fp}$ is flat, differentiating (\ref{eq:pn}) expresses $dE_{Fn}/dx$ through the left-hand side, and (\ref{eq:flux}) becomes
\begin{equation}
\Phi=-\frac{D\,n_i^2}{p}\,\frac{d}{dx}\!\left(\frac{pn}{n_i^2}\right).
\label{eq:flux2}
\end{equation}
Without recombination $\Phi$ does not depend on $x$. Divide by $Dn_i^2/p$ and integrate over the base. The quantity $pn/n_i^2$ equals $\exp(qV_{BE}/kT)$ at $x=0$ and 1 at $x=W$, so $J_C=q\Phi$ is
\begin{equation}
J_C=\frac{q\left[\exp(qV_{BE}/kT)-1\right]}
{\displaystyle\int_0^W\frac{p\,dx}{D(x)\,n_i^2(x)}} .
\label{eq:jc}
\end{equation}
The integrand has the unit $\mathrm{cm^{-3}/(cm^2\,s^{-1}\,cm^{-6})}=\mathrm{s\,cm}$. The integral therefore has the unit $\mathrm{s\,cm^2}$, and $J_C$ comes out in $\mathrm{C\,s^{-1}\,cm^{-2}}=\mathrm{A\,cm^{-2}}$.

\subsection{Step 2: ratio of the gains}

From $n_i^2=N_cN_v\exp(-E_g/kT)$ the SiGe base has
\begin{equation}
n_i^2(x)=g(x)\,n_{i,\mathrm{Si}}^2\,\exp\!\left(\frac{\Delta(x)}{kT}\right),
\qquad D(x)=h(x)\,D_{\mathrm{Si}} .
\end{equation}
Write (\ref{eq:jc}) for both transistors at the same $V_{BE}$ and divide. The bracket, $p$, $D_{\mathrm{Si}}$ and $n_{i,\mathrm{Si}}^2$ cancel. Because $J_B$ is the same, the ratio of the collector currents is the ratio of the gains:
\begin{equation}
\frac{\beta_{\mathrm{SiGe}}}{\beta_{\mathrm{Si}}}=\frac{W}{L},
\qquad
L=\int_0^W\frac{e^{-\Delta(x)/kT}}{g(x)h(x)}\,dx .
\label{eq:wl}
\end{equation}
The length $L$ is the width of a silicon base that would carry the same collector current.

\subsection{Step 3: linear grading}

Let $\Delta(x)=\Delta_0+\Delta_{\mathrm{gr}}\,x/W$, where $\Delta_{\mathrm{gr}}=\Delta_W-\Delta_0$ is the grading across the base. With $u=x/W$ and $a=\Delta_{\mathrm{gr}}/kT$, the exponential part of the integral is
\begin{equation}
\int_0^1e^{-au}\,du=\frac{1-e^{-a}}{a}.
\label{eq:int}
\end{equation}
If $g$ and $h$ are constant over the base, (\ref{eq:wl}) gives
\begin{equation}
\boxed{\;
\frac{\beta_{\mathrm{SiGe}}}{\beta_{\mathrm{Si}}}
=g\,h\,\frac{a\,e^{\Delta_0/kT}}{1-e^{-a}}\;}
\label{eq:main}
\end{equation}

If they vary, the same formula holds with $gh$ replaced by an effective product $\overline{gh}$. Its reciprocal is the average of $1/(gh)$ with the weight $e^{-au}$:
\begin{equation}
\frac{1}{\overline{gh}}
=\frac{\int_0^1 e^{-au}\,(gh)^{-1}\,du}{\int_0^1 e^{-au}\,du}.
\end{equation}
The interpolation (\ref{eq:interp}) is linear in $u$, so the average needs the mean position
\begin{equation}
\bar u=\frac{\int_0^1u\,e^{-au}\,du}{\int_0^1e^{-au}\,du}
=\frac1a-\frac{1}{e^{a}-1},
\label{eq:ubar}
\end{equation}
and the effective product is
\begin{equation}
\overline{gh}=\left[1+r\,\frac{\Delta_0+\bar u\,\Delta_{\mathrm{gr}}}{\Delta_W}\right]^{-1}.
\label{eq:gh}
\end{equation}

For the triangular profile $\Delta_0=0$ and $\Delta_{\mathrm{gr}}=\Delta_W$. The exponential prefactor becomes 1, which leaves
\begin{equation}
\frac{\beta_{\mathrm{SiGe}}}{\beta_{\mathrm{Si}}}
=\frac{1}{1+r\bar u}\;\frac{a}{1-e^{-a}} .
\label{eq:tri}
\end{equation}

\subsection{Step 4: numbers at 77 K}

The thermal energy and the reduced grading are
\begin{equation}
kT=6.635\ \mathrm{meV},
\qquad
a=\frac{100\ \mathrm{meV}}{6.635\ \mathrm{meV}}=15.07.
\end{equation}
The factor $a/(1-e^{-a})$ exceeds $a$ by less than one part in a million, so at this temperature the grading contributes a factor of practically $a$ itself.

The edge values give $r=1/(0.5\times1.2)-1=0.6667$, and (\ref{eq:ubar}) gives $\bar u=0.06635$. The mean position is thus $\bar u W=3.32$ nm from the emitter edge, and
\begin{equation}
\overline{gh}=\frac{1}{1+0.6667\times0.06635}=0.9576.
\end{equation}
The gain ratio and the gain are
\begin{equation}
\frac{\beta_{\mathrm{SiGe}}}{\beta_{\mathrm{Si}}}
=0.9576\times15.07=14.4,
\qquad
\beta_{\mathrm{SiGe}}=20\times14.43=289.
\end{equation}
By (\ref{eq:wl}) the base of 50 nm carries the collector current of a silicon base of width $L=3.46$ nm.

The collector-edge product $g_Wh_W=0.60$ must not be inserted for $gh$ here. It would give a ratio of 9.04, which is too low for this model, because the weight $e^{-au}$ favours the region near the emitter edge, where $gh$ is close to 1.

\subsection{Step 5: the same base at 300 K}

Now $kT=25.85$ meV and $a=3.868$. The mean position is $\bar u=0.2372$, the effective product is $\overline{gh}=0.8635$, and (\ref{eq:tri}) gives
\begin{equation}
\frac{\beta_{\mathrm{SiGe}}}{\beta_{\mathrm{Si}}}
=0.8635\times3.951=3.41.
\end{equation}
Cooling from 300 K to 77 K raises the ratio by a factor of 4.23. Both factors in (\ref{eq:tri}) increase: $a$ grows as $1/T$, and the mean position moves towards the emitter edge, which brings $\overline{gh}$ closer to 1. This factor compares the two transistors with each other at each temperature. The change of $\beta_{\mathrm{SiGe}}$ itself also contains the change of $\beta_{\mathrm{Si}}$.

\subsection{Step 6: misplaced profile at 77 K}

With $\Delta_0=5$ meV the grading is $\Delta_{\mathrm{gr}}=95$ meV, so $a=14.32$. The effective product from (\ref{eq:gh}) is $\overline{gh}=0.9280$, and the edge factor is
\begin{equation}
e^{\Delta_0/kT}
=\exp\!\left(\frac{5\ \mathrm{meV}}{6.635\ \mathrm{meV}}\right)
=2.125.
\end{equation}
Formula (\ref{eq:main}) with $\overline{gh}$ in place of $gh$ then gives
\begin{equation}
\frac{\beta_{\mathrm{SiGe}}}{\beta_{\mathrm{Si}}}
=0.9280\times14.32\times2.125=28.2.
\end{equation}
This is 1.96 times the value for the triangular profile. The edge reduction enters through an exponential, while the grading enters almost linearly at this temperature.

\subsection{Check by drift and diffusion}

Take $N_c$, $N_v$ and $D$ constant across the SiGe base. Uniform $p$ and flat $E_{Fp}$ then make the valence band edge flat, and the conduction band edge falls by $a\,kT$ from emitter to collector. Diffusion and drift add up to
\begin{equation}
\Phi=-D\frac{dn}{dx}+\frac{D\,a}{W}\,n .
\label{eq:dd}
\end{equation}
For constant $\Phi$ the solution has the form $n=C_1+C_2e^{ax/W}$, with $\Phi=DaC_1/W$. Let $K=g\,n_{i,\mathrm{Si}}^2e^{\Delta_0/kT}/p$. The boundary values are $n(0)=K\exp(qV_{BE}/kT)$ and $n(W)=Ke^{a}$. They fix $C_1$, and
\begin{equation}
\Phi=\frac{D\,K}{W}\,\frac{a}{1-e^{-a}}
\left[\exp\!\left(\frac{qV_{BE}}{kT}\right)-1\right].
\end{equation}
For the silicon base $\Delta_0=0$, $g=h=1$ and $a\to0$, where $a/(1-e^{-a})\to1$. Dividing the two fluxes reproduces (\ref{eq:main}).

\subsection{Results}

\begin{tabular}{lllll}
Case & $T$ (K) & $a$ & $\overline{gh}$ & $\beta_{\mathrm{SiGe}}/\beta_{\mathrm{Si}}$ \\
\hline
Triangular & 77 & 15.1 & 0.958 & 14.4 \\
Triangular & 300 & 3.87 & 0.863 & 3.41 \\
$\Delta_0=5$ meV & 77 & 14.3 & 0.928 & 28.2 \\
\end{tabular}